Dear colleague,

The attraction between a molecule and a distant metal surface follows from the correlation energy in the random phase approximation (RPA). The derivation below ends with a model of benzene lying flat on Cu(111). It also shows why a semilocal functional has no such tail.

1. Premises and conventions

The molecule is A and the metal is M. The metal fills the region below a reference plane at height h = 0. It is a large piece whose size finally goes to infinity, and it is uniform and isotropic along the surface. The centre of the molecule is at height z.

Gaussian-type units are used: e² stands for the squared elementary charge divided by 4πε₀, the Coulomb interaction is v(r,r′) = e²/|r − r′| without retardation, and polarizabilities are volumes. A response function χ gives the change of electron number density per change of potential energy, at imaginary frequency iu. Products are integrals over positions, and Tr is the trace over positions, spin included.

With χ₀ the response of the independent Kohn–Sham electrons, the RPA correlation energy is

E = (ħ/2π) ∫₀^∞ du Tr[ln(1 − χ₀v) + χ₀v].

The fragments do not overlap: their densities and orbitals are those of the separate fragments, and χ₀ has no part connecting A with M. Thus χ₀ = χ₀A + χ₀M. The electrostatic energy of the permanent charge distributions is a separate term and is not counted here.

2. Separating the interaction

Divide positions into those in A and those in M. Then 1 − χ₀v is a two-by-two block matrix with

diagonal blocks: 1 − χ₀A v_AA and 1 − χ₀M v_MM,
off-diagonal blocks: −χ₀A v_AM and −χ₀M v_MA.

Define the internally screened RPA responses

χA = (1 − χ₀A v_AA)⁻¹ χ₀A,  χM = (1 − χ₀M v_MM)⁻¹ χ₀M.

Taking the diagonal blocks out as a left factor leaves a matrix with unit diagonal blocks and off-diagonal blocks −χA v_AM and −χM v_MA. Its determinant is det(1 − X), where

X = χA v_AM χM v_MA.

Since Tr ln = ln det, the logarithm splits into a term for A alone, a term for M alone, and Tr ln(1 − X). The trace of χ₀v contains the diagonal blocks alone, so it cancels when the energies of the separate fragments are subtracted. Therefore

E_int = (ħ/2π) ∫₀^∞ du Tr ln(1 − X).

Expanding ln(1 − X) = −X − X²/2 − … gives the leading term

E₂ = −(ħ/2π) ∫₀^∞ du Tr[χA v χM v].

Section 4 shows that Tr X falls as z⁻³. The next term, with X², then falls as z⁻⁶.

3. The response of the metal

For two points above the metal, at heights h and h′, define W = v χM v. A Fourier component of v with wave vector q along the surface, between height h and a metal point at h₁ < h, is (2πe²/q) exp[−q(h − h₁)]. Hence

W(q; h,h′) = −(2πe²/q) g(q,iu) exp[−q(h + h′)],

g(q,iu) = −(2πe²/q) ∫∫ dh₁ dh₂ exp(qh₁) χM(q; h₁,h₂) exp(qh₂).

For q → 0 at fixed u > 0, the surface layer is thin compared with 1/q, and the metal acts through its bulk RPA dielectric function ε(iu). A source above produces exp(qh) near the surface. The total potential is exp(qh) − g exp(−qh) outside and t exp(qh) inside. Continuity of the potential gives 1 − g = t, and continuity of the normal displacement gives 1 + g = εt. So

g₀(iu) = (ε − 1)/(ε + 1).

At the next order I take as a premise that g is regular in q:

g(q,iu) = g₀(iu)[1 + 2qD(iu) + O(q²)],

with all coefficients integrable over u when multiplied by the polarizability. The length D(iu) is the effective position of the reflecting plane. Indeed, moving a sharp boundary from 0 to D multiplies g by exp(2qD), whose slope at q = 0 is 2D.

4. The response of the molecule

The molecule has an inversion centre and a polarizability α∥ for both directions along the surface and α⊥ along the normal. An electric field F adds the potential energy eF·r for an electron, and the dipole moment is −e times the first moment of the density change. With positions x measured from the centre, this gives

∫∫ xᵢ χA(x,x′) x′ⱼ = −αᵢⱼ/e².

Now expand W in both positions about the centre. Terms constant in either position vanish, because a potential constant in space changes no density and the electron number is fixed. The first surviving term is

Tr X = −(1/e²) Σᵢ αᵢᵢ ∂ᵢ∂′ᵢ W, taken at r = r′.

Inversion symmetry removes the dipole–quadrupole terms, so the remaining multipole terms start at z⁻⁵.

In Fourier form, the two derivatives along the surface together give a factor q², and the two along the normal also give q². The angular integration turns d²q/(2π)² × 2π/q into dq. With

ᾱ = (α∥ + α⊥)/2,

the trace becomes

Tr X = 2ᾱ ∫₀^∞ dq q² g(q,iu) exp(−2qz)
   = (ᾱg₀/2z³)[1 + 3D/z + O(z⁻²)].

Note that ᾱ gives the normal direction weight 1/2, whereas the orientational average gives it 1/3.

5. The Zaremba–Kohn formula

Insert this trace into E₂ and define

C₃ = (ħ/4π) ∫₀^∞ du ᾱ(iu) [ε(iu) − 1]/[ε(iu) + 1],

z_vdW = ∫₀^∞ du ᾱg₀D / ∫₀^∞ du ᾱg₀.

Then E₂ = −(C₃/z³)(1 + 3z_vdW/z) + O(z⁻⁵). Since (z − z_vdW)⁻³ has the same first two terms in 1/z,

E_int = −C₃/(z − z_vdW)³ + O(z⁻⁵).

Both ᾱ and ε are RPA quantities, because χA and χM are the screened responses of section 2.

6. Why a semilocal functional has no such tail

Let the exchange-correlation energy be ∫ f(n,∇n) d³r, with f(0,0) = 0. Assume that f changes by at most L|Δn| + K|Δ∇n| when its arguments change, with constants L and K. For each fragment put b = Ln + K|∇n|. At every point,

|f(A+M) − f(A) − f(M)| ≤ 2 min(b_A,b_M) ≤ 2 b_A^(3/4) b_M^(1/4).

The first inequality holds because adding M to A changes f by at most b_M, while |f(M)| ≤ b_M; the same holds with A and M exchanged.

Let the densities and gradients have exponential tails: b_A ≤ b₀ exp(−κρ), where ρ is the distance from the molecular centre, and b_M ≤ b₀ exp(−κh₊), where h₊ is the height above the reference plane, or zero below it. Geometry gives ρ + h₊ ≥ z. The last product is therefore at most 2b₀ exp(−κz/4) exp(−κρ/2). Integrating over space,

|ΔE_xc| ≤ 16π b₀ (2/κ)³ exp(−κz/4).

Multiplied by z³, this bound tends to zero as z grows. The semilocal exchange-correlation interaction of the fixed fragment densities thus has C₃ = 0.

7. Illustration: a model of benzene on Cu(111)

All parameters of the molecule and the metal here are assumed, so the results belong to the model. The flat molecule has static polarizabilities α∥ = 12 Å³ and α⊥ = 6 Å³, both with the frequency dependence 1/(1 + u²/ω₀²) and ħω₀ = 15 eV. Hence ᾱ(0) = 9.00 Å³. The metal has ε(iu) = 1 + ωp²/u² with ħωp = 12 eV and a sharp reflecting plane at D = 0.3 Å, so z_vdW = D.

With ωs = ωp/√2, the reflection factor is g₀ = ωs²/(ωs² + u²). The frequency integral gives

C₃ = ħᾱ(0) ω₀ωs/[8(ω₀ + ωs)] = 6.10 eV Å³.

At z = 6 Å the formula gives

E₂ = −C₃/(z − z_vdW)³ = −32.9 meV.

Setting z_vdW to zero would give −28.2 meV.

The expansion of the logarithm can be checked in the same model. For a point dipole, X has the three eigenvalues α∥g₀/(8d³), twice, and α⊥g₀/(4d³), with d = z − D. Keeping the full logarithm gives −33.00 meV, which is stronger than E₂ by 0.25 percent. In this model, at this height, the leading term therefore carries the dipole interaction to within one percent.